# Can TiO2 coexist with silicon? A test from formation enthalpies: test program

```python
"""
Result under test: TiO2 + 3 Si -> TiSi2 + SiO2 has a reaction enthalpy near
-100 kJ per mole of TiO2, so TiO2 in contact with silicon is unstable.
H: formation enthalpy from the elements, kJ per mole of formula units, 298 K.
Compositions are (metal, Si, O) atoms per formula unit; metal is Ti or Mg.
x: moles of Si offered per mole of metal oxide.
All thermochemical inputs are rough literature-size values (two figures).
The hull energy is the lowest enthalpy of any mixture of the listed phases at
a composition; a phase left out, such as Ti5Si4, could lower it further.
"""
import itertools
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import linprog, brentq

COMP_TI = {"Ti": (1, 0, 0), "Si": (0, 1, 0), "O": (0, 0, 1),
           "TiO2": (1, 0, 2), "Ti2O3": (2, 0, 3), "TiO": (1, 0, 1),
           "SiO2": (0, 1, 2), "TiSi2": (1, 2, 0), "TiSi": (1, 1, 0),
           "Ti5Si3": (5, 3, 0)}
H = {"Ti": 0.0, "Si": 0.0, "O": 0.0, "TiO2": -940.0, "SiO2": -910.0,
     "TiSi2": -130.0, "TiSi": -130.0, "Ti5Si3": -580.0, "TiO": -540.0}
oxygen_loss = 370.0   # 2 TiO2 -> Ti2O3 + 1/2 O2, kJ per mole of Ti2O3
H["Ti2O3"] = 2 * H["TiO2"] + oxygen_loss
H_strong = dict(H, TiSi2=-170.0, TiSi=-150.0)  # other end of silicide scatter


def reaction_sum(coefficients, values):
    return sum(n * values[name] for name, n in coefficients.items())


def hull(target, compositions, enthalpies, allowed=None):
    """Lowest enthalpy at a fixed composition, and the phase amounts."""
    names = [n for n in compositions if allowed is None or n in allowed]
    matrix = np.array([compositions[n] for n in names], float).T
    answer = linprog([enthalpies[n] for n in names], A_eq=matrix,
                     b_eq=target, bounds=(0, None), method="highs")
    assert answer.success
    return answer.fun, dict(zip(names, answer.x))


# --- balance from the null space of the composition matrix ---
species = ["TiO2", "Si", "TiSi2", "SiO2"]
null = sp.Matrix([COMP_TI[s] for s in species]).T.nullspace()
assert len(null) == 1
balanced = [int(v) for v in -null[0] / null[0][0]]
assert balanced == [-1, -3, 1, 1]
nu = dict(zip(species, balanced))

# --- Hess's law against total energies with arbitrary element energies ---
dH = H["TiSi2"] + H["SiO2"] - H["TiO2"]
rng = np.random.default_rng(4)
for _ in range(5):
    element_energy = rng.uniform(-5000, 5000, 3)
    total = {s: H[s] + np.dot(COMP_TI[s], element_energy) for s in species}
    assert abs(reaction_sum(nu, total) - dH) < 1e-6
dH_strong = H_strong["TiSi2"] + H_strong["SiO2"] - H_strong["TiO2"]
dH_eV = dH * 1e3 / (const.N_A * const.e)

# --- convex hull with silicon in excess ---
x_excess = 6.0
target = (1, x_excess, 2)
E_hull, amounts = hull(target, COMP_TI, H)
E_strong, amounts_strong = hull(target, COMP_TI, H_strong)
drop, drop_strong = E_hull - H["TiO2"], E_strong - H["TiO2"]
assert abs(drop - dH) < 1e-6 and abs(drop_strong - dH_strong) < 1e-6
assert amounts["TiO2"] < 1e-8 and amounts_strong["TiO2"] < 1e-8
assert abs(amounts_strong["TiSi2"] - 1) < 1e-7
assert abs(amounts_strong["SiO2"] - 1) < 1e-7

# --- what drives the reaction: remove groups of phases from the hull ---
exchange = H["SiO2"] - H["TiO2"]
basic = {"Ti", "Si", "O", "TiO2", "SiO2"}
drop_basic = hull(target, COMP_TI, H, basic)[0] - H["TiO2"]
drop_suboxide = hull(target, COMP_TI, H,
                     basic | {"TiO", "Ti2O3"})[0] - H["TiO2"]
assert exchange > 0 and abs(drop_basic) < 1e-7
to_Ti2O3 = (2 * H["Ti2O3"] + H["SiO2"] - 4 * H["TiO2"]) / 4
to_TiO = (2 * H["TiO"] + H["SiO2"] - 2 * H["TiO2"]) / 2
for x, expected in ((0.25, to_Ti2O3), (0.5, to_TiO)):
    found = hull((1, x, 2), COMP_TI, H)[0] - H["TiO2"]
    assert abs(found - expected) < 1e-6
assert abs(drop_suboxide - to_TiO) < 1e-6 and drop_suboxide < 0

# --- rounding of the three compound enthalpies ---
half_digit = 5.0
compounds = ["TiO2", "TiSi2", "SiO2"]
rounding = half_digit * sum(abs(nu[c]) for c in compounds)
corners = []
for signs in itertools.product((-1, 1), repeat=3):
    moved = dict(H)
    for c, s in zip(compounds, signs):
        moved[c] += s * half_digit
    corners.append(reaction_sum(nu, moved))
assert abs(max(corners) - dH - rounding) < 1e-9 and max(corners) < 0

# --- temperature: rough entropies and heat capacities, J/(mol K) ---
S = {"TiO2": 51.0, "Si": 19.0, "TiSi2": 61.0, "SiO2": 41.0}
Cp = {"TiO2": 55.0, "Si": 20.0, "TiSi2": 65.0, "SiO2": 44.0}
T0, T = 298.15, 1000.0
dS, dCp = reaction_sum(nu, S), reaction_sum(nu, Cp)
entropy_term = -T * dS / 1e3
cp_term = dCp * (T - T0 - T * np.log(T / T0)) / 1e3
dG = dH + entropy_term + cp_term
G_phase = {}
for s in species:
    heat = quad(lambda t: Cp[s], T0, T)[0]
    extra_S = quad(lambda t: Cp[s] / t, T0, T)[0]
    G_phase[s] = H[s] + (heat - T * (S[s] + extra_S)) / 1e3
assert abs(reaction_sum(nu, G_phase) - dG) < 1e-7 and dG < 0
entropy_rounding = T * 0.5 * sum(abs(n) for n in balanced) / 1e3

# --- film: rough molar volumes in cm3/mol, TiO2 as rutile ---
V = {"TiO2": 19.0, "Si": 12.0, "TiSi2": 26.0, "SiO2": 27.0}
film_nm, extra_gamma, bulk_modulus = 5.0, 2.0, 100e9
layer = {s: film_nm * abs(nu[s]) * V[s] / V["TiO2"] for s in species}
V_film = V["TiO2"] * 1e-6
t_critical = extra_gamma * V_film / (-dH * 1e3) * 1e9
t_root = brentq(lambda t: t * 1e-9 / V_film * dH * 1e3 + extra_gamma, 0.01, 50)
assert abs(t_root - t_critical) < 1e-8 and t_critical < film_nm
interface_term = extra_gamma * V_film / (film_nm * 1e-9) / 1e3
dV = reaction_sum(nu, V)
V_start = V["TiO2"] + 3 * V["Si"]
strain_term = 0.5 * bulk_modulus * (dV / V_start)**2 * V_start * 1e-6 / 1e3
glass_term = 8.0
adverse = (dG + rounding + entropy_rounding + glass_term
           + interface_term + strain_term)
assert adverse < 0

# --- SiO vapour over Si + SiO2, standard pressure 1 bar ---
H_SiO, S_SiO = -100.0, 210.0
vapour_H = 2 * H_SiO - H["SiO2"]
vapour_S = 2 * S_SiO - S["Si"] - S["SiO2"]
p_bar = np.exp(-(vapour_H * 1e3 - T * vapour_S) / (2 * const.R * T))
log_p = brentq(lambda u: vapour_H * 1e3 - T * vapour_S
               + 2 * const.R * T * u, -100, 20)
assert abs(np.exp(log_p) / p_bar - 1) < 1e-8
p_torr = p_bar * const.bar / const.torr

# --- contrast: MgO on silicon ---
COMP_MG = {"Mg": (1, 0, 0), "Si": (0, 1, 0), "O": (0, 0, 1),
           "MgO": (1, 0, 1), "SiO2": (0, 1, 2), "Mg2Si": (2, 1, 0),
           "MgSiO3": (1, 1, 3), "Mg2SiO4": (2, 1, 4)}
H_mg = {"Mg": 0.0, "Si": 0.0, "O": 0.0, "MgO": -600.0,
        "SiO2": H["SiO2"], "Mg2Si": -80.0}
meta_from_oxides, ortho_from_oxides = -35.0, -60.0
H_mg["MgSiO3"] = H_mg["MgO"] + H_mg["SiO2"] + meta_from_oxides
H_mg["Mg2SiO4"] = 2 * H_mg["MgO"] + H_mg["SiO2"] + ortho_from_oxides
mg_drops = [hull((1, x, 1), COMP_MG, H_mg)[0] - H_mg["MgO"]
            for x in (0.1, 0.25, 0.5, 1, 3, 6)]
assert max(abs(d) for d in mg_drops) < 1e-6
without_MgO = set(COMP_MG) - {"MgO"}
mg_cost = hull((1, x_excess, 1), COMP_MG, H_mg, without_MgO)[0] - H_mg["MgO"]
mg_reaction = (H_mg["Mg2SiO4"] + H_mg["Mg2Si"] - 4 * H_mg["MgO"]) / 4
assert abs(mg_cost - mg_reaction) < 1e-6 and mg_cost > 0

print("Rough inputs: H in kJ/mol, S and Cp in J/(mol K), V in cm3/mol")
for s in species:
    print(f"{s}: H {H[s]:.0f}, S {S[s]:.0f}, Cp {Cp[s]:.0f}, V {V[s]:.0f}")
print(f"H of TiO, TiSi, Ti5Si3: {H['TiO']:.0f}, {H['TiSi']:.0f}, "
      f"{H['Ti5Si3']:.0f} kJ/mol")
print(f"2 TiO2 -> Ti2O3 + 1/2 O2: {oxygen_loss:.0f} kJ/mol Ti2O3")
print(f"H of Ti2O3 from that: {H['Ti2O3']:.0f} kJ/mol")
print(f"Strong silicide set, H of TiSi2, TiSi: {H_strong['TiSi2']:.0f}, "
      f"{H_strong['TiSi']:.0f} kJ/mol")
print("Coefficients TiO2, Si, TiSi2, SiO2:", balanced)
print("Energies below are in kJ per mole of TiO2 unless stated")
print(f"Reaction enthalpy: {dH:.0f}")
print(f"Reaction enthalpy: {dH_eV:.2f} eV per TiO2")
print(f"Reaction enthalpy, strong silicide set: {dH_strong:.0f}")
print(f"Hull drop at x = {x_excess:.0f}: {drop:.0f}")
print(f"Hull drop at x = {x_excess:.0f}, strong set: {drop_strong:.0f}")
print("Strong set, moles at hull:", ", ".join(
    f"{n} {a:.0f}" for n, a in amounts_strong.items() if a > 1e-7))
print(f"TiO2 + Si -> Ti + SiO2: {exchange:.0f}")
print(f"Hull drop, no silicide or suboxide: {abs(drop_basic):.0f}")
print(f"Reduction to Ti2O3 + SiO2 (x = 0.25): {to_Ti2O3:.1f}")
print(f"Reduction to TiO + SiO2 (x = 0.5): {to_TiO:.1f}")
print(f"Rounding per compound and total: {half_digit:.0f}, {rounding:.0f}")
print(f"Range from rounding: {min(corners):.0f} to {max(corners):.0f}")
print(f"Temperatures T0, T: {T0:.2f}, {T:.0f} K")
print(f"Reaction entropy, heat capacity: {dS:.0f}, {dCp:.0f} J/(mol K)")
print(f"Entropy term at T: {entropy_term:+.1f}")
print(f"Heat-capacity term at T, constant Cp: {cp_term:+.1f}")
print(f"Reaction Gibbs energy at T: {dG:.0f}")
print(f"Entropy rounding at T: {entropy_rounding:.1f}")
print(f"Glassy silica penalty (rough input): {glass_term:.0f}")
print(f"Film thickness: {film_nm:.0f} nm")
print(f"Extra interface energy (rough input): {extra_gamma:.0f} J/m2")
print(f"Interface penalty for this film: {interface_term:.1f}")
print(f"Critical film thickness: {t_critical:.2f} nm")
print(f"Volume change: {dV:.0f} cm3/mol, {100 * dV / V_start:.1f} percent")
print(f"Bulk modulus (rough input): {bulk_modulus / 1e9:.0f} GPa")
print(f"Clamped strain penalty: {strain_term:.1f}")
print(f"Gibbs energy with the penalties above: {adverse:.0f}")
print(f"Silicon consumed: {layer['Si']:.1f} nm")
print(f"TiSi2, SiO2 formed: {layer['TiSi2']:.1f}, {layer['SiO2']:.1f} nm")
print(f"SiO gas H, S (rough): {H_SiO:.0f} kJ/mol, {S_SiO:.0f} J/(mol K)")
print(f"Si + SiO2 -> 2 SiO: {vapour_H:.0f} kJ/mol, {vapour_S:.0f} J/(mol K)")
print(f"SiO pressure at T: {p_torr:.0e} Torr")
print(f"H of MgO, Mg2Si (rough): {H_mg['MgO']:.0f}, "
      f"{H_mg['Mg2Si']:.0f} kJ/mol")
print(f"MgSiO3, Mg2SiO4 from oxides (rough): {meta_from_oxides:.0f}, "
      f"{ortho_from_oxides:.0f} kJ/mol")
print(f"MgO on Si, largest hull drop: {max(map(abs, mg_drops)):.0f} kJ/mol MgO")
print(f"4 MgO + 2 Si -> Mg2SiO4 + Mg2Si: {mg_cost:+.1f} kJ/mol MgO")
print("all good")
```

Output:

```
Rough inputs: H in kJ/mol, S and Cp in J/(mol K), V in cm3/mol
TiO2: H -940, S 51, Cp 55, V 19
Si: H 0, S 19, Cp 20, V 12
TiSi2: H -130, S 61, Cp 65, V 26
SiO2: H -910, S 41, Cp 44, V 27
H of TiO, TiSi, Ti5Si3: -540, -130, -580 kJ/mol
2 TiO2 -> Ti2O3 + 1/2 O2: 370 kJ/mol Ti2O3
H of Ti2O3 from that: -1510 kJ/mol
Strong silicide set, H of TiSi2, TiSi: -170, -150 kJ/mol
Coefficients TiO2, Si, TiSi2, SiO2: [-1, -3, 1, 1]
Energies below are in kJ per mole of TiO2 unless stated
Reaction enthalpy: -100
Reaction enthalpy: -1.04 eV per TiO2
Reaction enthalpy, strong silicide set: -140
Hull drop at x = 6: -100
Hull drop at x = 6, strong set: -140
Strong set, moles at hull: Si 3, SiO2 1, TiSi2 1
TiO2 + Si -> Ti + SiO2: 30
Hull drop, no silicide or suboxide: 0
Reduction to Ti2O3 + SiO2 (x = 0.25): -42.5
Reduction to TiO + SiO2 (x = 0.5): -55.0
Rounding per compound and total: 5, 15
Range from rounding: -115 to -85
Temperatures T0, T: 298.15, 1000 K
Reaction entropy, heat capacity: -6, -6 J/(mol K)
Entropy term at T: +6.0
Heat-capacity term at T, constant Cp: +3.0
Reaction Gibbs energy at T: -91
Entropy rounding at T: 3.0
Glassy silica penalty (rough input): 8
Film thickness: 5 nm
Extra interface energy (rough input): 2 J/m2
Interface penalty for this film: 7.6
Critical film thickness: 0.38 nm
Volume change: -2 cm3/mol, -3.6 percent
Bulk modulus (rough input): 100 GPa
Clamped strain penalty: 3.6
Gibbs energy with the penalties above: -54
Silicon consumed: 9.5 nm
TiSi2, SiO2 formed: 6.8, 7.1 nm
SiO gas H, S (rough): -100 kJ/mol, 210 J/(mol K)
Si + SiO2 -> 2 SiO: 710 kJ/mol, 360 J/(mol K)
SiO pressure at T: 5e-07 Torr
H of MgO, Mg2Si (rough): -600, -80 kJ/mol
MgSiO3, Mg2SiO4 from oxides (rough): -35, -60 kJ/mol
MgO on Si, largest hull drop: 0 kJ/mol MgO
4 MgO + 2 Si -> Mg2SiO4 + Mg2Si: +37.5 kJ/mol MgO
all good
```
